# Why Gaussian functions without a nuclear cusp give good energies: test program

```python
"""Energy error of cuspless Gaussian expansions of a one-electron atom.

Result under test: with largest exponent A and a fixed ratio beta between
neighbouring exponents, the energy error falls as Z^5 A^(-3/2) down to a floor
that depends on beta, on where the exponents are placed and on the smallest
exponent. On a line (same function exp(-Z|x|), no r^2 weight) it falls only
as Z^3 A^(-1/2). For the Gaussian transform of exp(-Zr) cut at A the constants
are known in closed form.
Symbols: Z nuclear charge, A largest exponent (bohr^-2), beta exponent ratio,
psi exact state, phi Gaussian approximation, delta = psi - phi.
Hartree atomic units throughout.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.special import erfc

mp.mp.dps = 60
HARTREE_IN_MEV = 1000 * constants.physical_constants[
    "Hartree energy in eV"][0]
SMALLEST_EXPONENT = mp.mpf(2) ** -7


def radial_grid(A, Z):
    """Gauss-Legendre panels, fine near the nucleus."""
    x, w = np.polynomial.legendre.leggauss(24)
    edges = np.concatenate(
        ([0.0], np.geomspace(1e-3 / np.sqrt(A), 40.0 / Z, 60)))
    half = 0.5 * np.diff(edges)
    mid = 0.5 * (edges[1:] + edges[:-1])
    r = (mid[:, None] + half[:, None] * x).ravel()
    return r, (half[:, None] * w).ravel()


def cut_transform(r, A, Z):
    """exp(-Zr) with all exponents above A removed, and its slope."""
    s, q = Z / (2 * np.sqrt(A)), np.sqrt(A)
    left = np.exp(-Z * r) * erfc(s - q * r)
    right = np.exp(Z * r) * erfc(s + q * r)
    return 0.5 * (left + right), 0.5 * Z * (right - left)


def cut_energy_error(A, Z, dimension):
    """Rayleigh quotient of the cut transform minus the exact energy."""
    r, w = radial_grid(A, Z)
    f, slope = cut_transform(r, A, Z)
    if dimension == 3:
        kinetic = 0.5 * np.sum(w * r**2 * slope**2)
        potential = -Z * np.sum(w * r * f**2)
        norm = np.sum(w * r**2 * f**2)
    else:
        at_origin = cut_transform(np.array([0.0]), A, Z)[0][0]
        kinetic = np.sum(w * slope**2)
        potential = -Z * at_origin**2
        norm = 2 * np.sum(w * f**2)
    return (kinetic + potential) / norm + 0.5 * Z**2


def variational(A, beta, dimension):
    """Lowest state for Z = 1 in an even-tempered basis.

    Returns energy error, exponents, coefficients of the normalized state.
    """
    A, beta = mp.mpf(A), mp.mpf(beta)
    n = int(mp.floor(mp.log(A / SMALLEST_EXPONENT) / mp.log(beta)
                     + mp.mpf("1e-9"))) + 1
    exps = [A / beta**k for k in range(n)]
    S, M = mp.matrix(n), mp.matrix(n)       # M = H - E0 S, E0 = -1/2
    for i, a in enumerate(exps):
        for j in range(i + 1):
            b = exps[j]
            p = a + b
            if dimension == 3:
                s = (mp.pi / p) ** 1.5
                h = 3 * a * b * s / p - 2 * mp.pi / p
            else:
                s = mp.sqrt(mp.pi / p)
                h = a * b * s / p - 1
            S[i, j] = S[j, i] = s
            M[i, j] = M[j, i] = h + s / 2
    c = mp.matrix([mp.exp(-1 / (4 * a)) / mp.sqrt(a) for a in exps])
    for _ in range(6):                       # inverse iteration
        c = mp.lu_solve(M, S * c)
        c = c / mp.sqrt((c.T * S * c)[0])
    error = (c.T * M * c)[0]
    if sum(c) < 0:
        c = -c
    return (float(error), np.array([float(a) for a in exps]),
            np.array([float(v) for v in c]))


def error_anatomy(A, exps, coefs):
    """Split <delta|H-E0|delta>/<phi|phi> for Z = 1, with <psi|phi> = 1."""
    r, w = radial_grid(A, 1.0)
    volume = 4 * np.pi * r**2 * w
    psi = np.exp(-r) / np.sqrt(np.pi)
    g = np.exp(-np.outer(r**2, exps))
    phi = g @ coefs
    dphi = -2 * r * (g @ (coefs * exps))
    scale = np.sum(volume * psi * phi)
    phi, dphi = phi / scale, dphi / scale
    delta, ddelta = psi - phi, -psi - dphi
    norm = np.sum(volume * phi**2)
    density = 0.5 * volume * ddelta**2 / norm
    kinetic = np.sum(density)
    attraction = -np.sum(volume * delta**2 / r) / norm
    shift = 0.5 * np.sum(volume * delta**2) / norm
    inside = np.sum(density[r < 3 / np.sqrt(A)]) / kinetic
    return kinetic, attraction, shift, inside


def decay_power(previous, last):
    """Power of 1/A when A grows by a factor of four."""
    return np.log(abs(previous / last)) / np.log(4.0)


# --- the cut transform: closed form against quadrature over exponents
for r_test, A_test, Z_test in ((0.0, 5.0, 1.0), (0.3, 5.0, 1.0),
                               (0.7, 20.0, 2.0)):
    direct = quad(lambda a: Z_test / (2 * np.sqrt(np.pi)) * a**-1.5
                  * np.exp(-Z_test**2 / (4 * a) - a * r_test**2),
                  0, A_test, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    closed = cut_transform(np.array([r_test]), A_test, Z_test)[0][0]
    assert abs(direct - closed) < 1e-9

# --- its energy error against the two-term formulas
C3 = (4 / 3 - 5 / (3 * np.sqrt(2))) / np.sqrt(np.pi)
D3 = 1 / np.pi - 0.25
C1 = (2 - np.sqrt(2)) / np.sqrt(np.pi)
D1 = 1 / np.pi
print(f"cut transform, atom: A^-3/2 constant {C3:.5f}, A^-2 constant {D3:.5f}")
print(f"cut transform, line: A^-1/2 constant {C1:.5f}, A^-1 constant {D1:.5f}")
for Z, A in ((1.0, 1024.0), (1.0, 16384.0), (3.0, 16384.0)):
    atom = cut_energy_error(A, Z, 3)
    line = cut_energy_error(A, Z, 1)
    atom_formula = C3 * Z**5 * A**-1.5 - D3 * Z**6 / A**2
    line_formula = C1 * Z**3 * A**-0.5 - D1 * Z**4 / A
    # the neglected terms are smaller by a factor of order Z^2/A
    assert abs(atom / atom_formula - 1) < 5 * Z**2 / A
    assert abs(line / line_formula - 1) < 5 * Z**2 / A
    print(f"cut, Z={Z:.0f}, A={A:.0f} bohr^-2: atom error {atom:.5e} hartree, "
          f"formula {atom_formula:.5e} hartree")
    print(f"cut, Z={Z:.0f}, A={A:.0f} bohr^-2: line error {line:.5e} hartree, "
          f"formula {line_formula:.5e} hartree")

# --- variational hydrogen atom and line control, beta = 2
atom_err, line_err, contact_err, states = [], [], [], {}
print("variational, Z=1, beta=2 (errors in hartree; contact density relative)")
for k in (4, 6, 8, 10, 12, 14):
    A = 2**k
    e3, exps, coefs = variational(A, 2, 3)
    e1 = variational(A, 2, 1)[0]
    contact = 1 - np.pi * np.sum(coefs) ** 2
    atom_err.append(e3)
    line_err.append(e1)
    contact_err.append(contact)
    states[A] = (e3, exps, coefs)
    print(f"A={A} bohr^-2, {len(exps)} functions: atom {e3:.4e}, "
          f"line {e1:.4e}, contact density {contact:.4e}, "
          f"atom*A^1.5 {e3 * A**1.5:.5f}")

# --- the floor for this beta = 2 set, and its reduction by closer spacing
root2 = mp.sqrt(2)
floor_2 = variational(2**20, 2, 3)[0]
floor_root2 = variational(2**20, root2, 3)[0]
print(f"A=2^20 bohr^-2: atom error {floor_2:.4e} hartree for beta=2, "
      f"{floor_root2:.4e} hartree for beta=2^(1/2)")
assert floor_root2 < 0.05 * floor_2          # same diffuse limit in both
close = [variational(2**k, root2, 3)[0] for k in (12, 14)]
print(f"beta=2^(1/2): atom error {close[0]:.4e} hartree at A=4096 bohr^-2, "
      f"{close[1]:.4e} hartree at A=16384 bohr^-2")

raw = decay_power(atom_err[-2], atom_err[-1])
p3 = decay_power(atom_err[-2] - floor_2, atom_err[-1] - floor_2)
p3_close = decay_power(*close)
p1 = decay_power(*line_err[-2:])
pc = decay_power(*contact_err[-2:])
print(f"decay power, A=4096 to 16384, atom: beta=2 raw {raw:.4f}, "
      f"floor subtracted {p3:.4f}, beta=2^(1/2) {p3_close:.4f}")
print(f"decay power, A=4096 to 16384, beta=2: line {p1:.4f}, "
      f"contact density {pc:.4f}")
# finite-A corrections of relative order A^(-1/2) shift these powers slightly
assert abs(p3 - 1.5) < 0.03
assert abs(p3_close - 1.5) < 0.03
assert abs(p1 - 0.5) < 0.03
assert abs(pc - 0.5) < 0.05

# --- where the error comes from (beta = 2, well above the floor)
anatomy = {}
for A in (64, 1024):
    e3, exps, coefs = states[A]
    kin, att, shift, inside = error_anatomy(A, exps, coefs)
    total = kin + att + shift
    assert abs(total / e3 - 1) < 1e-3
    anatomy[A] = (kin / total, inside)
    x = 1 / np.sqrt(A)
    probability = quad(lambda r: 4 * r**2 * np.exp(-2 * r), 0, x,
                       epsabs=1e-16)[0]
    print(f"A={A} bohr^-2: radius A^-1/2 = {x:.6f} bohr, electron probability "
          f"inside {probability:.4e}")
    print(f"  error terms (hartree): kinetic {kin:.4e}, attraction {att:.4e}, "
          f"norm {shift:.4e}, sum {total:.4e}")
    print(f"  kinetic/sum {kin / total:.4f}; share of kinetic error inside "
          f"3 A^-1/2: {inside:.4f}")
assert abs(anatomy[1024][0] - 1) < 0.1
assert abs(anatomy[1024][0] - 1) < 0.5 * abs(anatomy[64][0] - 1)
assert anatomy[1024][1] > 0.5
assert abs(anatomy[64][1] - anatomy[1024][1]) < 0.03
print(f"main example, A=1024 bohr^-2: {states[1024][0]:.4e} hartree = "
      f"{states[1024][0] * HARTREE_IN_MEV:.4e} meV")

# --- floor at a coarse fixed ratio
coarse = []
for k in (6, 10, 14, 18):
    coarse.append(variational(2**k, 4, 3)[0])
    print(f"beta=4, A={2**k} bohr^-2: atom error {coarse[-1]:.4e} hartree")
assert coarse[-1] / coarse[-2] > 0.5         # the power law would give 1/64

# --- same largest exponent, denser exponents
dense = []
for label, beta in (("4", mp.mpf(4)), ("2", mp.mpf(2)),
                    ("2^(1/2)", root2), ("2^(1/4)", mp.root(2, 4))):
    e3, exps, _ = variational(16, beta, 3)
    dense.append(e3)
    print(f"A=16 bohr^-2, beta={label}, {len(exps)} functions: "
          f"atom error {e3:.4e} hartree")
assert dense[3] < dense[1] / 3

print("all good")
```

Running it gives:

```
cut transform, atom: A^-3/2 constant 0.08735, A^-2 constant 0.06831
cut transform, line: A^-1/2 constant 0.33049, A^-1 constant 0.31831
cut, Z=1, A=1024 bohr^-2: atom error 2.60035e-06 hartree, formula 2.60053e-06 hartree
cut, Z=1, A=1024 bohr^-2: line error 1.00280e-02 hartree, formula 1.00171e-02 hartree
cut, Z=1, A=16384 bohr^-2: atom error 4.13966e-08 hartree, formula 4.13968e-08 hartree
cut, Z=1, A=16384 bohr^-2: line error 2.56274e-03 hartree, formula 2.56256e-03 hartree
cut, Z=3, A=16384 bohr^-2: atom error 9.93533e-06 hartree, formula 9.93574e-06 hartree
cut, Z=3, A=16384 bohr^-2: line error 6.81817e-02 hartree, formula 6.81400e-02 hartree
variational, Z=1, beta=2 (errors in hartree; contact density relative)
A=16 bohr^-2, 12 functions: atom 2.7138e-04, line 3.5935e-02, contact density 1.4159e-01, atom*A^1.5 0.01737
A=64 bohr^-2, 14 functions: atom 3.5115e-05, line 1.8473e-02, contact density 7.0973e-02, atom*A^1.5 0.01798
A=256 bohr^-2, 16 functions: atom 4.4603e-06, line 9.3674e-03, contact density 3.5532e-02, atom*A^1.5 0.01827
A=1024 bohr^-2, 18 functions: atom 5.6333e-07, line 4.7169e-03, contact density 1.7781e-02, atom*A^1.5 0.01846
A=4096 bohr^-2, 20 functions: atom 7.2286e-08, line 2.3668e-03, contact density 8.8953e-03, atom*A^1.5 0.01895
A=16384 bohr^-2, 22 functions: atom 1.0666e-08, line 1.1855e-03, contact density 4.4490e-03, atom*A^1.5 0.02237
A=2^20 bohr^-2: atom error 1.8628e-09 hartree for beta=2, 9.3988e-12 hartree for beta=2^(1/2)
beta=2^(1/2): atom error 3.8397e-08 hartree at A=4096 bohr^-2, 4.8063e-09 hartree at A=16384 bohr^-2
decay power, A=4096 to 16384, atom: beta=2 raw 1.3803, floor subtracted 1.5000, beta=2^(1/2) 1.4990
decay power, A=4096 to 16384, beta=2: line 0.4987, contact density 0.4998
A=64 bohr^-2: radius A^-1/2 = 0.125000 bohr, electron probability inside 2.1615e-03
  error terms (hartree): kinetic 3.6171e-05, attraction -1.0885e-06, norm 3.2173e-08, sum 3.5115e-05
  kinetic/sum 1.0301; share of kinetic error inside 3 A^-1/2: 0.9677
A=1024 bohr^-2: radius A^-1/2 = 0.031250 bohr, electron probability inside 3.8830e-05
  error terms (hartree): kinetic 5.6691e-07, attraction -4.2204e-09, norm 6.3969e-10, sum 5.6333e-07
  kinetic/sum 1.0064; share of kinetic error inside 3 A^-1/2: 0.9644
main example, A=1024 bohr^-2: 5.6333e-07 hartree = 1.5329e-02 meV
beta=4, A=64 bohr^-2: atom error 3.6038e-04 hartree
beta=4, A=1024 bohr^-2: atom error 3.1985e-04 hartree
beta=4, A=16384 bohr^-2: atom error 3.1920e-04 hartree
beta=4, A=262144 bohr^-2: atom error 3.1919e-04 hartree
A=16 bohr^-2, beta=4, 6 functions: atom error 6.2176e-04 hartree
A=16 bohr^-2, beta=2, 12 functions: atom error 2.7138e-04 hartree
A=16 bohr^-2, beta=2^(1/2), 23 functions: atom error 1.5004e-04 hartree
A=16 bohr^-2, beta=2^(1/4), 45 functions: atom error 6.6372e-05 hartree
all good
```
